# Negative Apparent Activation Energy of a Positive Grain-Boundary Barrier with Curie-Weiss Permittivity: verification in Python

```python
"""
Result under test: a grain boundary with FIXED sheet charge between n-type
grains whose permittivity obeys Curie-Weiss, eps_r = C/(T - theta), has the
barrier phi = a (T - theta), a = e^2 Ns^2/(8 eps0 C Nd).  The Boltzmann factor
F = exp(-phi/kT) is then a straight Arrhenius line with the apparent
activation energy -a*theta < 0, although phi > 0.
Symbols: Ns interface electrons per area, Nd donors per volume, C Curie
constant, theta Curie-Weiss temperature, w depletion width on each side,
D_s displacement at the interface.  SI inside; energies in eV where named so.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0 as eps0, hbar, m_e
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

C, theta = 1.5e5, 383.0          # K, K (rough, barium titanate)
Nd, Ns = 1e24, 6e17              # m^-3, m^-2 (rough, PTC ceramic)
mass = 5 * m_e                   # rough effective mass
mobility = 0.5e-4                # m^2/Vs, rough
trap_depth = 0.8                 # eV below the local band edge, rough
eps_background = 10.0            # rough
T_cold, T_mid, T_hot = 410.0, 430.0, 450.0
temps = np.linspace(T_cold, T_hot, 9)
k_eV = k / e
w = Ns / (2 * Nd)
D_s = e * Ns / 2
a = e * Ns**2 / (8 * eps0 * C * Nd)     # eV/K


def eps_r(T):
    return C / (T - theta)


def phi(T):
    return a * (T - theta)


def arrhenius_fit(T, lnF):
    """Apparent activation energy (eV), intercept, largest residual."""
    x = 1 / (k_eV * T)
    slope, intercept = np.polyfit(x, lnF, 1)
    return -slope, intercept, np.max(np.abs(lnF - slope * x - intercept))


def poisson_barrier(permittivity, cells=400):
    """Barrier in eV from finite differences with grounded far ends."""
    h = w / cells
    index = np.arange(-3 * cells // 2 + 1, 3 * cells // 2)
    rho = np.where(np.abs(index) < cells, e * Nd, 0.0)
    rho[np.abs(index) == cells] = e * Nd / 2
    rho[index == 0] -= e * Ns / h
    bands = np.ones((3, index.size))
    bands[0], bands[1], bands[2] = -1.0, 2.0, -1.0
    potential = solve_banded((1, 1), bands, rho * h**2 / (eps0 * permittivity))
    return -potential[index == 0][0]


# Arrhenius line from numerically solved barriers
phi_num = np.array([poisson_barrier(eps_r(T)) for T in temps])
assert np.allclose(phi_num, phi(temps), rtol=1e-7)
E_app, intercept, residual = arrhenius_fit(temps, -phi_num / (k_eV * temps))
assert np.min(phi_num) > 0 > E_app
assert residual < 1e-6
assert abs(E_app / (-a * theta) - 1) < 1e-5
assert abs(intercept / (-a / k_eV) - 1) < 1e-5
theta_from_line = E_app / (k_eV * intercept)
assert abs(theta_from_line - theta) < 1e-2

# Controls: constant permittivity, and a negative Curie-Weiss temperature
phi_const = poisson_barrier(eps_r(T_mid))
E_const = arrhenius_fit(temps, -phi_const / (k_eV * temps))[0]
assert abs(E_const / phi(T_mid) - 1) < 1e-6
phi_neg = np.array([poisson_barrier(C / (T + 50.0)) for T in temps])
E_neg = arrhenius_fit(temps, -phi_neg / (k_eV * temps))[0]
assert abs(E_neg / (50.0 * a) - 1) < 1e-4


# Field energy per area as a free energy; electron added at the interface
def field_energy(ns, T):
    width = ns / (2 * Nd)
    density = lambda u: (e * Nd * width * (1 - u))**2 / (2 * eps0 * eps_r(T))
    return 2 * width * quad(density, 0, 1)[0]


def internal_energy(ns, T):
    dW_dT = (field_energy(ns, T + 1) - field_energy(ns, T - 1)) / 2
    return field_energy(ns, T) - T * dW_dT


dn = 1e-3 * Ns
free_per_electron = (field_energy(Ns + dn, T_mid)
                     - field_energy(Ns - dn, T_mid)) / (2 * dn * e)
internal_per_electron = (internal_energy(Ns + dn, T_mid)
                         - internal_energy(Ns - dn, T_mid)) / (2 * dn * e)
assert abs(free_per_electron / phi(T_mid) - 1) < 1e-5
assert abs(internal_per_electron / E_app - 1) < 1e-4


# Mobile carriers: full Poisson-Boltzmann problem, y = barrier/kT
def poisson_boltzmann(T):
    eps = eps0 * eps_r(T)
    debye = np.sqrt(eps * k * T / (e**2 * Nd))
    slope0 = D_s * debye * e / (eps * k * T)
    s = np.linspace(0, w / debye + 12, 400)
    left = np.maximum(w / debye - s, 0)
    sol = solve_bvp(lambda x, y: np.vstack((y[1], 1 - np.exp(-y[0]))),
                    lambda ya, yb: np.array([ya[1] + slope0, yb[0] + yb[1]]),
                    s, np.vstack((left**2 / 2, -left)),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol.y[0, 0]


y_full = np.array([poisson_boltzmann(T) for T in temps])
first_integral = y_full - 1 + np.exp(-y_full)
assert np.allclose(first_integral, phi(temps) / (k_eV * temps), atol=1e-4)
E_full = arrhenius_fit(temps, -y_full)[0]
assert abs(E_full / E_app - 1) < 3e-3


# Diffusion-limited conductance: inverse of the summed local resistance
def ln_conductance(T):
    b = phi(T) / (k_eV * T)
    return -b - np.log(quad(lambda u: np.exp(b * (u * u - 1)), 0, 1)[0])


E_diffusion = arrhenius_fit(temps, np.array([ln_conductance(T) for T in temps]))[0]
assert E_diffusion < 0
field_mid = D_s / (eps0 * eps_r(T_mid))
field_hot = D_s / (eps0 * eps_r(T_hot))
v_drift = mobility * field_mid
v_thermal = np.sqrt(k * T_mid / (2 * np.pi * mass))
assert v_drift < 0.1 * v_thermal


# Traps of finite depth, filled at low barrier and emptied at high barrier
def band_states(T):
    return 2 * (mass * k * T / (2 * np.pi * hbar**2))**1.5


def trap_filling(T):
    fermi_depth = k_eV * T * np.log(band_states(T) / Nd)
    balance = lambda f: f - 1 / (1 + np.exp(
        (f * f * phi(T) + fermi_depth - trap_depth) / (k_eV * T)))
    return brentq(balance, 0, 1)


def trap_exponent(T):
    return trap_filling(T)**2 * phi(T) / (k_eV * T)


E_trap = arrhenius_fit(temps, -np.array([trap_exponent(T) for T in temps]))[0]
T_peak = minimize_scalar(lambda T: -trap_exponent(T), bounds=(420, 700),
                         method="bounded").x
above = np.linspace(T_peak + 20, T_peak + 60, 9)
E_above = arrhenius_fit(above, -np.array([trap_exponent(T) for T in above]))[0]
assert T_peak > T_hot and E_trap < 0 < E_above


# Nonlinear dielectric, rough Landau coefficients, polarisation taken as D
def quartic(T):
    return 5e6 * (T - 393) - 2e8         # J m^5/C^4


sextic = 2e9                             # J m^9/C^6


def phi_landau(T):
    def field(x):
        P = e * Nd * w * (1 - x)
        return P / (eps0 * eps_r(T)) + 4 * quartic(T) * P**3 + 6 * sextic * P**5
    return w * quad(field, 0, 1)[0]


for T in temps:
    free_density = (D_s**2 / (2 * eps0 * eps_r(T)) + quartic(T) * D_s**4
                    + sextic * D_s**6)
    assert abs(phi_landau(T) / (free_density / (Nd * e)) - 1) < 1e-9
    stiffness = (1 / (eps0 * eps_r(T)) + 12 * quartic(T) * D_s**2
                 + 30 * sextic * D_s**4)
    assert stiffness > 0
E_landau = arrhenius_fit(
    temps, -np.array([phi_landau(T) for T in temps]) / (k_eV * temps))[0]

# Background permittivity and tunnelling energy scale
phi_back = np.array([poisson_barrier(eps_r(T) + eps_background) for T in temps])
E_back = arrhenius_fit(temps, -phi_back / (k_eV * temps))[0]
E_tunnel = hbar / 2 * np.sqrt(Nd * e**2 / (mass * eps0 * eps_r(T_hot))) / e
assert E_tunnel < 0.05 * k_eV * T_hot

print(f"Curie constant C = {C:.2e} K, theta = {theta:.0f} K")
print(f"donor density = {Nd*1e-6:.1e} cm^-3")
print(f"interface electrons = {Ns*1e-4:.1e} cm^-2")
print(f"depletion width per side = {w*1e9:.0f} nm")
print(f"interface displacement = {D_s*100:.2f} uC/cm2")
print(f"barrier slope a = {a*1e3:.3f} meV/K")
for T in (T_cold, T_mid, T_hot):
    b = phi(T) / (k_eV * T)
    print(f"T = {T:.0f} K: eps_r = {eps_r(T):.0f}, phi = {phi(T):.4f} eV,"
          f" phi/kT = {b:.3f}, F = {np.exp(-b):.3e}")
fall = np.exp(phi(T_hot)/(k_eV*T_hot) - phi(T_cold)/(k_eV*T_cold))
print(f"F(cold)/F(hot) = {fall:.1f}")
print(f"apparent activation energy, Poisson fit = {E_app:.4f} eV")
print(f"-a*theta = {-a*theta:.4f} eV")
print(f"fit intercept ln F at 1/T = 0: {intercept:.2f}")
print(f"largest fit residual in ln F = {residual:.1e}")
print(f"theta from slope and intercept = {theta_from_line:.2f} K")
print(f"|E_app|/phi at {T_mid:.0f} K = {abs(E_app)/phi(T_mid):.2f}")
print(f"control, constant eps_r of {T_mid:.0f} K: E = {E_const:.4f} eV")
print(f"control, theta = -50 K: E = {E_neg:.4f} eV")
print(f"free energy per added electron, {T_mid:.0f} K = {free_per_electron:.4f} eV")
print(f"internal energy per added electron = {internal_per_electron:.4f} eV")
print(f"entropy per added electron = {-a/k_eV:.2f} k_B")
print(f"Poisson-Boltzmann barrier, {T_mid:.0f} K = {y_full[4]:.3f} kT")
print(f"E with mobile carriers = {E_full:.4f} eV")
print(f"E of diffusion-limited conductance = {E_diffusion:.3f} eV")
print(f"kT at {T_mid:.0f} K (per power of T in prefactor) = {k_eV*T_mid:.4f} eV")
print(f"assumed mobility = {mobility*1e4:.1f} cm2/Vs, mass = {mass/m_e:.0f} m_e")
print(f"drift velocity at interface, {T_mid:.0f} K = {v_drift*100:.1e} cm/s")
print(f"thermal collection velocity = {v_thermal*100:.1e} cm/s")
print(f"assumed trap depth = {trap_depth:.1f} eV")
print(f"trap filling at {T_hot:.0f} K = {trap_filling(T_hot):.4f}")
print(f"E with trap emptying, same window = {E_trap:.3f} eV")
print(f"barrier/kT with trap emptying peaks at T = {T_peak:.0f} K")
print(f"E from {above[0]:.0f} to {above[-1]:.0f} K, above peak = {E_above:.3f} eV")
print(f"Landau barrier at {T_cold:.0f} K = {phi_landau(T_cold):.4f} eV")
print(f"E with Landau nonlinearity = {E_landau:.3f} eV")
print(f"E with background permittivity {eps_background:.0f} = {E_back:.3f} eV")
print(f"tunnelling energy E00 at {T_hot:.0f} K = {E_tunnel*1e3:.2f} meV")
print(f"donors/band states at {T_mid:.0f} K = {Nd/band_states(T_mid):.1e}")
print(f"interface field at {T_hot:.0f} K = {field_hot*1e-8:.4f} MV/cm")
print("all good")
```

Printed output:

```
Curie constant C = 1.50e+05 K, theta = 383 K
donor density = 1.0e+18 cm^-3
interface electrons = 6.0e+13 cm^-2
depletion width per side = 300 nm
interface displacement = 4.81 uC/cm2
barrier slope a = 5.429 meV/K
T = 410 K: eps_r = 5556, phi = 0.1466 eV, phi/kT = 4.148, F = 1.579e-02
T = 430 K: eps_r = 3191, phi = 0.2551 eV, phi/kT = 6.886, F = 1.022e-03
T = 450 K: eps_r = 2239, phi = 0.3637 eV, phi/kT = 9.379, F = 8.445e-05
F(cold)/F(hot) = 187.0
apparent activation energy, Poisson fit = -2.0791 eV
-a*theta = -2.0791 eV
fit intercept ln F at 1/T = 0: -63.00
largest fit residual in ln F = 1.4e-13
theta from slope and intercept = 383.00 K
|E_app|/phi at 430 K = 8.15
control, constant eps_r of 430 K: E = 0.2551 eV
control, theta = -50 K: E = 0.2714 eV
free energy per added electron, 430 K = 0.2551 eV
internal energy per added electron = -2.0791 eV
entropy per added electron = -63.00 k_B
Poisson-Boltzmann barrier, 430 K = 7.885 kT
E with mobile carriers = -2.0810 eV
E of diffusion-limited conductance = -1.715 eV
kT at 430 K (per power of T in prefactor) = 0.0371 eV
assumed mobility = 0.5 cm2/Vs, mass = 5 m_e
drift velocity at interface, 430 K = 8.5e+03 cm/s
thermal collection velocity = 1.4e+06 cm/s
assumed trap depth = 0.8 eV
trap filling at 450 K = 0.9940
E with trap emptying, same window = -2.046 eV
barrier/kT with trap emptying peaks at T = 482 K
E from 502 to 542 K, above peak = 0.474 eV
Landau barrier at 410 K = 0.1429 eV
E with Landau nonlinearity = -2.151 eV
E with background permittivity 10 = -2.066 eV
tunnelling energy E00 at 450 K = 0.18 meV
donors/band states at 430 K = 2.1e-03
interface field at 450 K = 0.0242 MV/cm
all good
```
